# Why the E1 and H1 levels of HgTe wells cross near 6.3 nm: a numerical check

```python
"""Critical width of an inverted quantum well at zero in-plane wavevector.

Result under test: the electron-light-hole level E1 falls with width and the
heavy-hole level H1 rises; they cross once, at a width larger than
    d0 = (2 A / |E6W|) sqrt(E6B / |E8B|),   A^2 = (2/3) EP hbar^2/(2 m0).
E6, E8: Gamma6 and Gamma8 band edges; suffix W: well, B: barrier; E8W = 0.
EP: Kane energy; SO: spin-orbit splitting. Energies in eV, lengths in nm.
The envelopes f (Gamma6) and h (light hole) obey
    A f' = (E8 - E) h,   A h' = (E - E6) f.
The matching formulas are tested against plane-wave diagonalization, in which
neither matching conditions nor parity are imposed.
Band parameters are rounded inputs for HgTe between (Hg,Cd)Te barriers.
"""
import numpy as np
from scipy.constants import hbar, m_e, e
from scipy.linalg import eigh
from scipy.optimize import brentq

E6W, E8W, E6B, E8B = -0.30, 0.0, 0.60, -0.40
EP, SO = 19.0, 1.0
HEAVY = 3.0                                  # m0 / heavy-hole mass
HB = hbar**2 / (2 * m_e * e) * 1e18          # hbar^2/(2 m0), eV nm^2
A = np.sqrt(2 * EP * HB / 3)                 # eV nm
G = E6B - E6W + E8W - E8B
E_INTERFACE = (E6B * E8W - E8B * E6W) / G
D0 = 2 * A / abs(E6W) * np.sqrt(E6B / abs(E8B))

# ---------- formulas obtained by matching envelopes at the interfaces -------


def e1_matching(width):
    def mismatch(energy):
        kappa2 = (energy - E6W) * (E8W - energy) / A**2
        root = np.sqrt(abs(kappa2))
        if root < 1e-10:
            inside = width / 2
        elif kappa2 > 0:
            inside = np.tanh(root * width / 2) / root
        else:
            inside = np.tan(root * width / 2) / root
        outside = A * np.sqrt((E6B - energy) / (energy - E8B))
        return (E6W - energy) * inside + outside
    top = E6W / 2 + np.sqrt(E6W**2 / 4 + (np.pi * A / width)**2)
    return brentq(mismatch, E_INTERFACE, min(E6B, top * (1 - 1e-9)),
                  xtol=1e-13)


def width_for_e1(energy):
    kappa = np.sqrt((energy - E6W) * (E8W - energy)) / A
    ratio = np.sqrt((E6B - energy) * (E8W - energy)
                    / ((energy - E8B) * (energy - E6W)))
    return 2 / kappa * np.arctanh(ratio)


def width_for_h1(energy):
    k = np.sqrt((E8W - energy) / (HB * HEAVY))
    kappa = np.sqrt((energy - E8B) / (HB * HEAVY))
    return 2 / k * np.arctan(kappa / k)


def h1_matching(width):
    return brentq(lambda x: width_for_h1(x) - width,
                  E8B + 1e-9, -1e-7, xtol=1e-13)


# ---------- independent plane-wave diagonalization in a long supercell ------
CELL, NMAX = 40.0, 130
Q = 2 * np.pi / CELL * np.arange(-NMAX, NMAX + 1)
NPW = len(Q)
DQ = Q[:, None] - Q[None, :]


def profile(well, barrier, width):
    step = (well - barrier) * width / CELL
    return barrier * np.eye(NPW) + step * np.sinc(DQ * width / (2 * np.pi))


def kinetic(well, barrier, width):
    return HB * np.outer(Q, Q) * profile(well, barrier, width)


def e1_planewave(width, split_off=False, remote=False, e6_well=E6W):
    """Lowest conduction-derived state: the valence states lie below it."""
    h66 = profile(e6_well, E6B, width)
    h88 = profile(E8W, E8B, width)
    coupling = np.diag(A * Q)
    if remote:   # gamma1 = 4.0, gamma2 = 0.5 in well; 2.3, 0 in barrier
        h66 = h66 + kinetic(1.0, 0.9, width)
        h88 = h88 - kinetic(5.0, 2.3, width)
    if split_off:
        h77 = profile(E8W - SO, E8B - SO, width)
        h87 = np.zeros((NPW, NPW))
        if remote:
            h77 = h77 - kinetic(4.0, 2.3, width)
            h87 = -kinetic(2 * np.sqrt(2) * 0.5, 0.0, width)
        c7 = coupling / np.sqrt(2)
        ham = np.block([[h66, coupling, c7], [coupling, h88, h87],
                        [c7, h87, h77]])
    else:
        ham = np.block([[h66, coupling], [coupling, h88]])
    index = len(ham) - NPW
    val, vec = eigh(ham, subset_by_index=[index, index])
    return val[0], vec[:, 0]


def h1_planewave(width, heavy_barrier=HEAVY):
    ham = profile(E8W, E8B, width) - kinetic(HEAVY, heavy_barrier, width)
    val, vec = eigh(ham, subset_by_index=[NPW - 1, NPW - 1])
    return val[0], vec[:, 0]


def density(coefficients, z):
    return abs(np.sum(coefficients * np.exp(1j * Q * z)))**2 / CELL


def interface_densities(vector, width):
    """|f|^2 and |h|^2 at the interface of the two-band E1 state.

    A slope jump s leaves Fourier components -s/q^2; those beyond the cutoff
    qc add -s/(pi qc) to the value at the kink. The envelope equations give
    s = -(E8W-E8B) h/A for f and s = -(E6B-E6W) f/A for h.
    """
    cut = Q[-1] + np.pi / CELL
    tail_f = (E8W - E8B) / (np.pi * A * cut)
    tail_h = (E6B - E6W) / (np.pi * A * cut)
    truncated = np.sqrt([density(vector[:NPW], width / 2),
                         density(vector[NPW:], width / 2)])
    full = np.linalg.solve([[1.0, -tail_f], [-tail_h, 1.0]], truncated)
    return full**2


def crossing(split_off, remote):
    heavy_barrier = 2.3 if remote else HEAVY
    return brentq(lambda d: e1_planewave(d, split_off, remote)[0]
                  - h1_planewave(d, heavy_barrier)[0], 5.0, 9.0, xtol=1e-4)


# ---------- p_z weight of the Gamma8 light hole from L.S --------------------
lz, lp = np.diag([1.0, 0.0, -1.0]), np.sqrt(2) * np.eye(3, k=1)
sz, sp = np.diag([0.5, -0.5]), np.eye(2, k=1)
ls = np.kron(lz, sz) + 0.5 * (np.kron(lp, sp.T) + np.kron(lp.T, sp))
ls_val, ls_vec = np.linalg.eigh(ls)
pz_weight = np.sum(ls_vec[2, ls_val > 0]**2)     # row 2: p_z, spin up
assert abs(pz_weight - 2 / 3) < 1e-12

# ---------- levels against width --------------------------------------------
print("Inputs: E6 well, E8 well = %.2f, %.2f eV" % (E6W, E8W))
print("Inputs: E6 barrier, E8 barrier = %.2f, %.2f eV" % (E6B, E8B))
print("Inputs: Kane energy %.1f eV, heavy mass %.4f m0" % (EP, 1 / HEAVY))
print("hbar^2/(2 m0) = %.6f eV nm^2" % HB)
print("p_z weight of light hole = %.6f" % pz_weight)
print("Coupling A = %.4f eV nm" % A)
print("Sum of band-edge steps G = %.3f eV" % G)
print("width (nm), E1 (meV), H1 (meV), E1-H1 (meV):")
last_e1, last_h1 = np.inf, -np.inf
for d in (4.0, 5.0, 6.0, 7.0, 8.0, 10.0, 15.0):
    e1, h1 = e1_matching(d), h1_matching(d)
    # 0.2 meV allows for the finite plane-wave cutoff at sharp interfaces
    assert abs(e1 - e1_planewave(d)[0]) < 2e-4
    assert abs(h1 - h1_planewave(d)[0]) < 2e-4
    assert e1 < last_e1 and h1 > last_h1
    last_e1, last_h1 = e1, h1
    print("  %5.1f %9.2f %9.2f %9.2f" % (d, 1e3*e1, 1e3*h1, 1e3*(e1-h1)))

# ---------- wide-well limit and passage through the Gamma8 edge -------------
wide = e1_planewave(30.0)[0]
assert abs(wide - E_INTERFACE) < 2e-3        # residual interface overlap
at_edge = e1_planewave(D0)[0]
assert abs(at_edge - E8W) < 2e-4
print("Interface energy Ei = %.2f meV" % (1e3 * E_INTERFACE))
print("Plane-wave E1 at 30 nm = %.2f meV" % (1e3 * wide))
print("Width d0 where E1 meets the Gamma8 edge = %.3f nm" % D0)

# ---------- slopes from interface motion ------------------------------------
for d in (5.0, 8.0):
    step = 1e-3
    slope_e = (e1_matching(d + step) - e1_matching(d - step)) / (2 * step)
    slope_h = (h1_matching(d + step) - h1_matching(d - step)) / (2 * step)
    energy, vector = e1_planewave(d)
    f2 = interface_densities(vector, d)[0]
    psi2 = density(h1_planewave(d)[1], d / 2)
    formula_e = -G * (energy - E_INTERFACE) / (energy - E8B) * f2
    formula_h = (E8W - E8B) * psi2
    # 0.5 percent allows for cutoff effects beyond the leading kink tail
    assert abs(formula_e / slope_e - 1) < 0.005
    assert abs(formula_h / slope_h - 1) < 0.005
    print("Slopes at %.1f nm: E1 %.2f, H1 %.2f meV/nm"
          % (d, 1e3 * slope_e, 1e3 * slope_h))

# ---------- critical width in the analytic model ----------------------------
e_cross = brentq(lambda x: width_for_e1(x) - width_for_h1(x),
                 E_INTERFACE + 1e-8, -1e-7, xtol=1e-13)
d_cross = width_for_e1(e_cross)
d_numeric = crossing(False, False)
assert d_cross > D0 and abs(d_cross - d_numeric) < 0.01
kappa_c = np.sqrt((e_cross - E6W) * (E8W - e_cross)) / A
print("Crossing energy = %.2f meV" % (1e3 * e_cross))
print("Critical width, matching = %.3f nm" % d_cross)
print("Critical width, plane waves = %.3f nm" % d_numeric)
print("Decay length in well at crossing = %.2f nm" % (1 / kappa_c))
print("kappa_w d/2 at crossing = %.3f" % (kappa_c * d_cross / 2))

# ---------- interface character and total parity at the crossing ------------
vector = e1_planewave(d_cross)[1]
f, h = vector[:NPW], vector[NPW:]
psi = h1_planewave(d_cross)[1]
ratio_numeric = (np.sum(interface_densities(vector, d_cross))
                 / (density(f, 0.0) + density(h, 0.0)))
ratio_formula = (np.cosh(kappa_c * d_cross / 2)**2
                 * (1 + (E6B - e_cross) / (e_cross - E8B)))
assert abs(ratio_numeric / ratio_formula - 1) < 0.005
parity_e1 = f @ f[::-1] - h @ h[::-1]        # s orbital even, p orbital odd
parity_h1 = -(psi @ psi[::-1])
assert abs(parity_e1 - 1) < 1e-6 and abs(parity_h1 + 1) < 1e-6
print("E1 density, interface/centre = %.2f" % ratio_numeric)
print("Gamma6 weight of E1 at crossing = %.3f" % (f @ f))
print("Total parity: E1 %+.3f, H1 %+.3f" % (parity_e1, parity_h1))

# ---------- control: a well with normal band order --------------------------
normal_gaps = [e1_planewave(d, e6_well=0.30)[0] - h1_planewave(d)[0]
               for d in (5.0, 10.0, 20.0, 30.0)]
assert min(normal_gaps) > 0.30
print("Normal well, E6 = +0.30 eV: smallest E1-H1 = %.1f meV"
      % (1e3 * min(normal_gaps)))

# ---------- bands omitted from the analytic model ---------------------------
d_split = crossing(True, False)
d_full = crossing(True, True)
for d, remote in ((d_split, False), (d_full, True)):
    below = e1_planewave(d - 0.3, True, remote)[0]
    above = e1_planewave(d + 0.3, True, remote)[0]
    hb = 2.3 if remote else HEAVY
    assert below > h1_planewave(d - 0.3, hb)[0]
    assert above < h1_planewave(d + 0.3, hb)[0]
print("Spin-orbit splitting used = %.2f eV" % SO)
print("Remote terms, well: gamma1 4.0, gamma2 0.5, s factor 1.0")
print("Remote terms, barrier: gamma1 2.3, gamma2 0.0, s factor 0.9")
print("Critical width with split-off band = %.3f nm" % d_split)
print("Critical width with remote terms too = %.3f nm" % d_full)
print("all tests passed")
```

Printed output:

```
Inputs: E6 well, E8 well = -0.30, 0.00 eV
Inputs: E6 barrier, E8 barrier = 0.60, -0.40 eV
Inputs: Kane energy 19.0 eV, heavy mass 0.3333 m0
hbar^2/(2 m0) = 0.038100 eV nm^2
p_z weight of light hole = 0.666667
Coupling A = 0.6947 eV nm
Sum of band-edge steps G = 1.300 eV
width (nm), E1 (meV), H1 (meV), E1-H1 (meV):
    4.0     57.04    -43.55    100.59
    5.0     18.82    -30.48     49.30
    6.0     -7.73    -22.51     14.78
    7.0    -26.91    -17.29     -9.62
    8.0    -41.15    -13.70    -27.45
   10.0    -60.25     -9.20    -51.05
   15.0    -81.56     -4.37    -77.19
Interface energy Ei = -92.31 meV
Plane-wave E1 at 30 nm = -92.06 meV
Width d0 where E1 meets the Gamma8 edge = 5.672 nm
Slopes at 5.0 nm: E1 -31.44, H1 9.97 meV/nm
Slopes at 8.0 nm: E1 -12.32, H1 3.01 meV/nm
Crossing energy = -19.31 meV
Critical width, matching = 6.566 nm
Critical width, plane waves = 6.566 nm
Decay length in well at crossing = 9.44 nm
kappa_w d/2 at crossing = 0.348
E1 density, interface/centre = 2.96
Gamma6 weight of E1 at crossing = 0.563
Total parity: E1 +1.000, H1 -1.000
Normal well, E6 = +0.30 eV: smallest E1-H1 = 312.5 meV
Spin-orbit splitting used = 1.00 eV
Remote terms, well: gamma1 4.0, gamma2 0.5, s factor 1.0
Remote terms, barrier: gamma1 2.3, gamma2 0.0, s factor 0.9
Critical width with split-off band = 6.936 nm
Critical width with remote terms too = 6.109 nm
all tests passed
```
